# Steady Feed-Gas Dissociation in a Stirred Plasma Reactor: a program that tests the result

```python
# Result under test: in a well-mixed reactor with a fixed volumetric outflow,
# the fraction of feed molecules A2 dissociated by electrons is
#     X = a / (1 + a),   a = k * ne * tau
# k: rate coefficient, ne: electron density, tau: residence time V/S,
# V: reactor volume, S: volumetric outflow (pumping speed) at gas temperature.
# Also tested: effects of molar-flow change, wall recombination and mixing.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad

# Chosen model parameters (SI units)
volume = 0.010
flow_sccm = 100.0
pressure = 2.0
temperature = 400.0
k_diss = 1.0e-15
ne = 1.0e16

standard_density = const.atm / (const.k * const.zero_Celsius)
feed_rate = flow_sccm * 1e-6 / 60.0 * standard_density
n_feed = pressure / (const.k * temperature)
speed = feed_rate / n_feed
tau = volume / speed
nu_diss = k_diss * ne
a = nu_diss * tau


def stirred(a_value):
    return a_value / (1.0 + a_value)


def fixed_pressure_root(a_value, y):
    root = np.sqrt((1 + a_value)**2 + 4 * y * a_value)
    return 2 * a_value / (1 + a_value + root)


def integrate(nu_d, t_end, y=1.0, nu_wall=0.0, hold_pressure=False):
    """Integrate A2, A and inert densities, relative to total feed density.

    Returns the final densities and the conversion from the A2 outflow.
    """
    def outflow_frequency(state):
        if not hold_pressure:
            return 1.0 / tau
        net_gain = nu_d * state[0] - 0.5 * nu_wall * state[1]
        return (1.0 / tau + net_gain) / np.sum(state)

    def balance(t, state):
        out = outflow_frequency(state)
        net = nu_d * state[0] - 0.5 * nu_wall * state[1]
        return [y / tau - out * state[0] - net,
                -out * state[1] + 2.0 * net,
                (1.0 - y) / tau - out * state[2]]

    sol = solve_ivp(balance, (0.0, t_end), [y, 0.0, 1.0 - y],
                    method="Radau", rtol=1e-9, atol=1e-12)
    assert sol.success
    final = sol.y[:, -1]
    conversion = 1.0 - outflow_frequency(final) * final[0] * tau / y
    return final, conversion


long_time = 40.0 * tau

# Steady state at fixed pumping speed, over a wide range of a
scan = []
for a_test in (0.1, 1.0, 10.0):
    state, x_num = integrate(a_test / tau, long_time)
    assert abs(x_num - stirred(a_test)) < 1e-6
    scan.append((a_test, x_num))
state, x_main = integrate(nu_diss, long_time)
assert abs(x_main - stirred(a)) < 1e-6
assert abs(state[1] - 2 * stirred(a)) < 1e-6
pressure_ratio = np.sum(state)
assert abs(pressure_ratio - (1 + stirred(a))) < 1e-6

# Approach to the steady state
relax_time = tau / (1 + a)
for t_test in (0.5 * relax_time, 2.0 * relax_time):
    state, _ = integrate(nu_diss, t_test)
    n_steady = 1 / (1 + a)
    expected = n_steady + (1 - n_steady) * np.exp(-t_test / relax_time)
    assert abs(state[0] - expected) < 1e-6

# Average over exponentially distributed residence times (u = t/tau)
x_age, _ = quad(lambda u: np.exp(-u) * (1 - np.exp(-a * u)), 0, np.inf)
assert abs(x_age - stirred(a)) < 1e-7

# Plug flow (flat velocity profile, no mixing along the pipe):
# many small cells in series, balances solved
cells = 400
chain = np.diag(np.full(cells, 1.0 + a / cells))
chain -= np.diag(np.ones(cells - 1), -1)
source = np.zeros(cells)
source[0] = 1.0
x_chain = 1.0 - np.linalg.solve(chain, source)[-1]
x_pipe = 1.0 - np.exp(-a)
assert abs(x_chain - x_pipe) < 1e-3
assert x_chain > stirred(a)

# Controlled pressure: the outflow grows with the number of particles
held = {}
for y in (1.0, 0.1, 0.01):
    state, x_num = integrate(nu_diss, long_time, y=y, hold_pressure=True)
    assert abs(np.sum(state) - 1.0) < 1e-6
    assert abs(x_num - fixed_pressure_root(a, y)) < 1e-6
    held[y] = x_num
assert held[1.0] < held[0.1] < held[0.01] < stirred(a)

# Wall recombination 2A -> A2 with atom loss frequency nu_wall
walls = {}
for nu_wall in (1.0, 100.0):
    _, x_num = integrate(nu_diss, long_time, nu_wall=nu_wall)
    assert abs(x_num - a / (1 + a + nu_wall * tau)) < 1e-6
    walls[nu_wall] = x_num

# Slab with uneven ne, diffusion, and evenly distributed feed and pumping.
# D is varied to show the limits of fast and slow mixing; 0.001 m^2/s is far
# below the diffusion coefficient of a gas at the pressure chosen above.
width = 0.20
points = 200
dx = width / points
x_mid = (np.arange(points) + 0.5) * dx
profile = np.sin(np.pi * x_mid / width)
profile /= profile.mean()
laplace = (np.diag(np.full(points, -2.0)) + np.diag(np.ones(points - 1), 1)
           + np.diag(np.ones(points - 1), -1))
laplace[0, 0] = laplace[-1, -1] = -1.0
laplace /= dx**2
slab = {}
for diffusion in (1000.0, 1.0, 0.001):
    matrix = np.diag(1 / tau + nu_diss * profile) - diffusion * laplace
    density = np.linalg.solve(matrix, np.full(points, 1 / tau))
    slab[diffusion] = 1.0 - density.mean()
assert abs(slab[1000.0] - stirred(a)) < 1e-4
assert slab[0.001] < slab[1.0] < stirred(a)
slow_rate = np.sort(np.linalg.eigvalsh(-laplace))[1]
mixing_time = width**2 / np.pi**2
assert abs(slow_rate * mixing_time - 1) < 1e-3

# Electron density for half dissociation, checked by integration
ne_half = 1 / (k_diss * tau)
_, x_half = integrate(k_diss * ne_half, long_time)
assert abs(x_half - 0.5) < 1e-6

print(f"Reactor volume: {volume * 1e3:.1f} L")
print(f"Feed flow: {flow_sccm:.0f} sccm")
print(f"Feed-only pressure: {pressure:.2f} Pa")
print(f"Gas temperature: {temperature:.0f} K")
print(f"Rate coefficient k: {k_diss:.1e} m^3/s")
print(f"Electron density ne: {ne:.1e} m^-3")
print(f"Feed rate F: {feed_rate:.4e} molecules/s")
print(f"Feed-only density n0: {n_feed:.4e} m^-3")
print(f"Volumetric outflow S: {speed:.4f} m^3/s")
print(f"Residence time tau: {tau:.5f} s")
print(f"Dissociation frequency k ne: {nu_diss:.2f} 1/s")
print(f"a = k ne tau: {a:.4f} (dimensionless)")
print(f"X from formula: {stirred(a):.4f} (fraction)")
print(f"X from time integration: {x_main:.4f} (fraction)")
print(f"X from residence-time average: {x_age:.4f} (fraction)")
print(f"Steady A2 density: {n_feed / (1 + a):.4e} m^-3")
print(f"Relaxation time tau/(1+a): {relax_time:.5f} s")
print(f"ne for half dissociation: {ne_half:.3e} m^-3")
for a_test, x_num in scan:
    print(f"Integrated X at a = {a_test:.1f}: {x_num:.4f} (fraction)")
print(f"X in plug flow: {x_pipe:.4f} (fraction)")
print(f"Pressure at fixed speed: {pressure * pressure_ratio:.3f} Pa")
for y, x_num in held.items():
    print(f"X at held pressure, feed fraction {y:.2f}: {x_num:.4f}")
for nu_wall, x_num in walls.items():
    print(f"nu_w tau at nu_w = {nu_wall:.0f} 1/s: {nu_wall * tau:.4f}")
    print(f"X with nu_w = {nu_wall:.0f} 1/s: {x_num:.4f} (fraction)")
print(f"Slab width: {width:.2f} m")
for diffusion in (1.0, 0.001):
    print(f"Mixing time at D = {diffusion:g} m^2/s: "
          f"{mixing_time / diffusion:.5f} s")
    print(f"Slab X at D = {diffusion:g} m^2/s: {slab[diffusion]:.4f}")
print("OK")
```

Running it gives:

```
Reactor volume: 10.0 L
Feed flow: 100 sccm
Feed-only pressure: 2.00 Pa
Gas temperature: 400 K
Rate coefficient k: 1.0e-15 m^3/s
Electron density ne: 1.0e+16 m^-3
Feed rate F: 4.4780e+19 molecules/s
Feed-only density n0: 3.6215e+20 m^-3
Volumetric outflow S: 0.1237 m^3/s
Residence time tau: 0.08087 s
Dissociation frequency k ne: 10.00 1/s
a = k ne tau: 0.8087 (dimensionless)
X from formula: 0.4471 (fraction)
X from time integration: 0.4471 (fraction)
X from residence-time average: 0.4471 (fraction)
Steady A2 density: 2.0022e+20 m^-3
Relaxation time tau/(1+a): 0.04471 s
ne for half dissociation: 1.237e+16 m^-3
Integrated X at a = 0.1: 0.0909 (fraction)
Integrated X at a = 1.0: 0.5000 (fraction)
Integrated X at a = 10.0: 0.9091 (fraction)
X in plug flow: 0.5546 (fraction)
Pressure at fixed speed: 2.894 Pa
X at held pressure, feed fraction 1.00: 0.3710
X at held pressure, feed fraction 0.10: 0.4366
X at held pressure, feed fraction 0.01: 0.4460
nu_w tau at nu_w = 1 1/s: 0.0809
X with nu_w = 1 1/s: 0.4280 (fraction)
nu_w tau at nu_w = 100 1/s: 8.0873
X with nu_w = 100 1/s: 0.0817 (fraction)
Slab width: 0.20 m
Mixing time at D = 1 m^2/s: 0.00405 s
Slab X at D = 1 m^2/s: 0.4466
Mixing time at D = 0.001 m^2/s: 4.05285 s
Slab X at D = 0.001 m^2/s: 0.4179
OK
```
